# Second sound in a two-dimensional phonon gas with one linear branch: test program

```python
"""Second sound in a two-dimensional phonon gas.

Result under test: one isotropic branch omega = c*k, with collisions that
conserve energy and momentum and relax all higher angular distortions,
carries temperature waves at the speed c/sqrt(2).

Symbols: c phonon speed, k phonon wave number, q wave number of the
temperature wave, Omega its complex frequency, tau_N and tau_R the normal and
resistive collision times, u drift velocity, T temperature, x = hbar*omega/(kB*T).
Working units: nm, ps (so 1 nm/ps = 1 km/s), unless a name says SI.
Material inputs are rough graphene-like values; collision times are assumed.
"""
import numpy as np
from scipy.constants import hbar, k as k_B
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import j0, zeta

# ---------- inputs ----------
temperature = 50.0            # K
c = 14.0                      # km/s, transverse branch (rough)
c_long = 21.0                 # km/s, longitudinal branch (rough)
alpha = 0.6                   # nm^2/ps, flexural branch omega = alpha k^2 (rough)
lattice = 0.246               # nm (rough)
tau_N, tau_R = 20.0, 2000.0   # ps, assumed
wavelength = 10000.0          # nm
ripple = 0.5                  # K, temperature amplitude

q = 2 * np.pi / wavelength
thermal_rate = k_B * temperature / hbar * 1e-12        # rad/ps
cell_area = np.sqrt(3) / 2 * lattice**2
k_zone = np.sqrt(4 * np.pi / cell_area)                # circle of zone area
c2 = c / np.sqrt(2)

# ---------- collision kinematics on a linear branch ----------
rng = np.random.default_rng(3)
for _ in range(200):
    k1, k2 = rng.normal(size=(2, 2))
    total = k1 + k2
    energy = np.linalg.norm(k1) + np.linalg.norm(k2)
    cross = abs(k1[0] * k2[1] - k1[1] * k2[0])
    if cross > 1e-3:   # non-collinear pair cannot merge into one phonon
        assert energy - np.linalg.norm(total) > 1e-9
    # two-to-two scattering into an arbitrary direction is allowed
    angle = rng.uniform(0, 2 * np.pi)
    unit = np.array([np.cos(angle), np.sin(angle)])
    size = (energy**2 - total @ total) / (2 * (energy - total @ unit))
    k3 = size * unit
    final_energy = np.linalg.norm(k3) + np.linalg.norm(total - k3)
    assert size > 0 and abs(final_energy - energy) < 1e-9

# ---------- drifting Bose distribution, by quadrature ----------
beta = 0.01                                            # u/c
ring = 2 * np.pi * (np.arange(16) + 0.5) / 16
per_angle = np.array([
    quad(lambda x: x**2 / np.expm1(x * (1 - beta * np.cos(a))), 0, 60,
         epsabs=1e-12, epsrel=1e-12)[0] for a in ring])
energy_sum = per_angle.mean()
momentum_ratio = (per_angle * np.cos(ring)).mean() / energy_sum
stress_ratio = (per_angle * np.cos(ring)**2).mean() / energy_sum
assert abs(momentum_ratio / (1.5 * beta) - 1) < 1e-3
assert abs((stress_ratio - 0.5) / (0.75 * beta**2) - 1) < 0.01

# ---------- energy density and heat capacity (SI) ----------
def energy_density_SI(T):
    integral = quad(lambda x: x**2 / np.expm1(x), 0, 60,
                    epsabs=1e-12, epsrel=1e-12)[0]
    return (k_B * T)**3 * integral / (2 * np.pi * (hbar * c * 1e3)**2)

energy_SI = zeta(3) * (k_B * temperature)**3 / (np.pi * (hbar * c * 1e3)**2)
heat_capacity_SI = 3 * energy_SI / temperature
slope = (energy_density_SI(temperature + 0.01)
         - energy_density_SI(temperature - 0.01)) / 0.02
assert abs(slope / heat_capacity_SI - 1) < 1e-6

# ---------- branches: (omega(k), group velocity(k), largest k) ----------
def linear(speed):
    return (lambda k: speed * k, lambda k: speed + 0 * k, k_zone)

bent = (lambda k: 2 * c * k_zone / np.pi * np.sin(np.pi * k / (2 * k_zone)),
        lambda k: c * np.cos(np.pi * k / (2 * k_zone)), k_zone)
flexural = (lambda k: alpha * k**2, lambda k: 2 * alpha * k, k_zone)

def bose_weight(omega):
    """n(n+1) for the Bose function n."""
    return 1 / (4 * np.sinh(omega / (2 * thermal_rate))**2)

def moments(branches, k_min):
    """Mode sums of omega^2, omega*v*k/2 and k^2/2, weighted by n(n+1)."""
    sums = np.zeros(3)
    for omega, group, k_max in branches:
        functions = (lambda k: omega(k)**2,
                     lambda k: omega(k) * group(k) * k / 2,
                     lambda k: k**2 / 2)
        for i, f in enumerate(functions):
            sums[i] += quad(lambda y: np.exp(2 * y) * f(np.exp(y))
                            * bose_weight(omega(np.exp(y))),
                            np.log(k_min), np.log(k_max), limit=300)[0]
    return sums

def ideal_speed(branches, k_min=q):
    heat, flux, inertia = moments(branches, k_min)
    return flux / np.sqrt(heat * inertia)

# ---------- discretized linear Boltzmann operator ----------
def make_modes(branches, n_radial, n_angle):
    nodes, gauss = np.polynomial.legendre.leggauss(n_radial)
    theta = 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle
    columns = []
    for omega, group, k_max in branches:
        half = 0.5 * np.log(k_max / q)
        k = np.exp(np.log(q) + half * (nodes + 1))
        w = gauss * half * k**2 * bose_weight(omega(k))
        kk, tt = np.meshgrid(k, theta, indexing="ij")
        ww = np.repeat(w[:, None], n_angle, axis=1)
        columns.append(np.array([ww, omega(kk) / thermal_rate,
                                 kk * np.cos(tt), kk * np.sin(tt),
                                 group(kk) * np.cos(tt), tt]).reshape(6, -1))
    return np.concatenate(columns, axis=1)

def generator(modes, invariants, rates, wave_number):
    """Symmetrized collision operator with chosen invariants, plus streaming."""
    basis = np.sqrt(modes[0])[:, None] * np.array(invariants).T
    basis = basis / np.linalg.norm(basis, axis=0)
    weighted = rates[:, None] * basis
    collision = -np.diag(rates) + weighted @ np.linalg.solve(
        basis.T @ weighted, weighted.T)
    return collision - 1j * wave_number * np.diag(modes[4])

def slow_eigenvalues(matrix, count):
    values = np.linalg.eigvals(matrix)
    return values[np.argsort(abs(values))[:count]]

def kinetic_speed(branches, with_number=False):
    modes = make_modes(branches, 30, 6)
    invariants = [modes[1], modes[2], modes[3]]
    if with_number:
        invariants.append(np.ones_like(modes[1]))
    small_q = 1e-3 / abs(modes[4]).max()
    matrix = generator(modes, invariants, 1 + modes[1], small_q)
    return slow_eigenvalues(matrix, len(invariants)).imag.max() / small_q

speed_kinetic = kinetic_speed([linear(c)])
speed_number = kinetic_speed([linear(c)], with_number=True)
assert abs(speed_kinetic / c2 - 1) < 1e-4
assert abs(speed_number / c2 - 1) < 1e-4

cases = {"bent": [bent],
         "two": [linear(c), linear(c_long)],
         "three": [linear(c), linear(c_long), flexural]}
speeds = {}
for name, branches in cases.items():
    speeds[name] = ideal_speed(branches)
    # tolerance covers the 30-point radial quadrature of the matrix
    assert abs(kinetic_speed(branches) / speeds[name] - 1) < 1e-3
assert abs(ideal_speed([linear(c)]) / c2 - 1) < 1e-6

# energy alone conserved: diffusion instead of a wave
modes = make_modes([linear(c)], 12, 12)
small_q = 1e-3 / c
diffusive = slow_eigenvalues(
    generator(modes, [modes[1]], np.ones(modes.shape[1]), small_q), 1)[0]
assert abs(diffusive.imag) < 1e-6 * c * small_q
assert abs(-diffusive.real / (c**2 * small_q**2 / 2) - 1) < 1e-3

# ---------- cosine ripple: angle-relaxing against collinear collisions ----------
modes = make_modes([linear(c)], 6, 24)
directions = np.unique(modes[5])
per_direction = [modes[1] * (modes[5] == a) for a in directions]
rates = 200 * (1 + modes[1])
start = np.sqrt(modes[0]) * modes[1]
start = start / np.linalg.norm(start)
relaxing = generator(modes, [modes[1], modes[2], modes[3]], rates, 1 / c)
collinear = generator(modes, per_direction, rates, 1 / c)
phase_times = (2.0, 4.0, 6.0)                          # values of c*q*t
ripple_relaxing, ripple_collinear = [], []
for t in phase_times:
    ripple_relaxing.append((start @ expm(relaxing * t) @ start).real)
    ripple_collinear.append((start @ expm(collinear * t) @ start).real)
    # tolerance covers the small remaining viscosity
    assert abs(ripple_relaxing[-1] - np.cos(t / np.sqrt(2))) < 0.01
    assert abs(ripple_collinear[-1] - j0(t)) < 1e-6

# ---------- finite collision times ----------
def angular_matrix(cq, rate_N, rate_R, n=32):
    theta = 2 * np.pi * (np.arange(n) + 0.5) / n
    mean = np.ones((n, n)) / n
    first = 2 / n * np.cos(theta[:, None] - theta[None, :])
    one = np.eye(n)
    return (-1j * cq * np.diag(np.cos(theta))
            - rate_N * (one - mean - first) - rate_R * (one - mean)), theta

def matrix_wave(cq, rate_N, rate_R):
    """Complex frequency, and ratio of (u/c) to (dT/T), of the forward wave."""
    matrix, theta = angular_matrix(cq, rate_N, rate_R)
    values, vectors = np.linalg.eig(matrix)
    slow = np.argsort(abs(values))[:3]
    best = slow[np.argmax((1j * values[slow]).real)]
    f = vectors[:, best]
    return 1j * values[best], 2 * (f * np.cos(theta)).mean() / f.mean()

def wave_from_drag(cq, drag):
    return -0.5j * drag + np.sqrt(cq**2 / 2 - drag**2 / 4 + 0j)

def closed_dispersion(cq, rate_N, rate_R):
    """Root of the closed dispersion relation, by iteration on the drag."""
    frequency = cq / np.sqrt(2) + 0j
    for _ in range(100):
        z = rate_N + rate_R - 1j * frequency
        drag = rate_R + (np.sqrt(z**2 + cq**2) - z) / 2
        frequency = wave_from_drag(cq, drag)
    return frequency

cq = c * q
for shortening in (1, 10):
    rate_N = shortening / tau_N
    tau = 1 / (rate_N + 1 / tau_R)
    from_matrix = matrix_wave(cq, rate_N, 1 / tau_R)[0]
    closed = closed_dispersion(cq, rate_N, 1 / tau_R)
    assert abs(from_matrix - closed) < 1e-9 * cq
    leading = wave_from_drag(cq, 1 / tau_R + cq**2 * tau / 4)
    # the neglected terms are of second order in c*q*tau
    assert abs(leading - from_matrix) < 0.2 * (cq * tau)**2 * cq

omega_wave = closed_dispersion(cq, 1 / tau_N, 1 / tau_R)
tau = 1 / (1 / tau_N + 1 / tau_R)
resistive_decay = 1 / (2 * tau_R)
viscous_decay = cq**2 * tau / 8
assert abs(-omega_wave.imag / (resistive_decay + viscous_decay) - 1) < 0.05

# nearly ideal wave: (u/c)/(dT/T) must be sqrt(2), that is u = 2 c2 dT/T
amplitude_ratio = matrix_wave(1e-3, 1.0, 0.0)[1]
assert abs(amplitude_ratio - np.sqrt(2)) < 1e-3

# longest propagating wave set by resistive collisions
critical_cq = 1 / (np.sqrt(2) * tau_R)
below = matrix_wave(0.97 * critical_cq, 1 / tau_N, 1 / tau_R)[0].real * tau_R
above = matrix_wave(1.03 * critical_cq, 1 / tau_N, 1 / tau_R)[0].real * tau_R
assert below < 1e-6 and above > 0.05
longest = 2 * np.pi * np.sqrt(2) * c * tau_R

# ---------- derived example numbers ----------
drift = 2 * c2 * ripple / temperature
heat_flux = c2 * 1e3 * heat_capacity_SI * ripple
phase_speed = omega_wave.real / q
decay_rate = -omega_wave.imag
heat_all = moments(cases["three"], q)[0]
flexural_share = moments([flexural], q)[0] / heat_all
speed_long_cut = ideal_speed(cases["three"], q / 10)

# ---------- output ----------
print(f"temperature: {temperature:.0f} K")
print(f"transverse phonon speed c (rough): {c:.1f} km/s")
print(f"longitudinal phonon speed (rough): {c_long:.1f} km/s")
print(f"flexural coefficient (rough): {alpha:.2f} nm^2/ps")
print(f"lattice constant (rough): {lattice:.3f} nm")
print(f"zone radius: {k_zone:.2f} 1/nm")
print(f"normal time tau_N (assumed): {tau_N:.0f} ps")
print(f"resistive time tau_R (assumed): {tau_R:.0f} ps")
print(f"wavelength: {wavelength/1e3:.1f} um")
print(f"second-sound speed c/sqrt(2): {c2:.3f} km/s")
print(f"speed from collision matrix: {speed_kinetic:.3f} km/s")
print(f"same with phonon number conserved: {speed_number:.3f} km/s")
print(f"drift test, u/c: {beta:.3f}")
print(f"drift test, c*P/E: {momentum_ratio:.6f}")
print(f"drift test, stress Pi_xx/E: {stress_ratio:.6f}")
for t, a, b in zip(phase_times, ripple_relaxing, ripple_collinear):
    print(f"ripple at cqt={t:.0f}: relaxing {a:.4f}, collinear {b:.4f}")
print(f"energy density, one branch: {energy_SI*1e6:.2f} uJ/m^2")
print(f"heat capacity, one branch: {heat_capacity_SI*1e6:.3f} uJ/(m^2 K)")
print(f"temperature amplitude: {ripple:.2f} K")
print(f"drift velocity amplitude: {drift:.4f} km/s")
print(f"drift amplitude u/c: {drift/c:.4f}")
print(f"heat flux amplitude: {heat_flux*1e3:.2f} mW/m")
print(f"c*q*tau: {cq*tau:.4f}")
print(f"ideal frequency: {c2*q/(2*np.pi)*1e3:.4f} GHz")
print(f"frequency with collisions: {omega_wave.real/(2*np.pi)*1e3:.4f} GHz")
print(f"phase speed with collisions: {phase_speed:.3f} km/s")
print(f"resistive decay rate: {resistive_decay*1e3:.4f} 1/ns")
print(f"viscous decay rate, leading: {viscous_decay*1e3:.4f} 1/ns")
print(f"total decay rate, closed relation: {decay_rate*1e3:.4f} 1/ns")
print(f"decay time: {1/decay_rate/1e3:.3f} ns")
print(f"decay length: {phase_speed/decay_rate/1e3:.2f} um")
print(f"amplitude left after one period: "
      f"{np.exp(-2*np.pi*decay_rate/omega_wave.real):.3f}")
print(f"wavelength where c*q*tau_N = 1: {2*np.pi*c*tau_N/1e3:.2f} um")
print(f"longest propagating wavelength, viscosity neglected: {longest/1e3:.1f} um")
print(f"speed, bent transverse branch: {speeds['bent']:.3f} km/s")
print(f"speed, transverse + longitudinal: {speeds['two']:.3f} km/s")
print(f"speed, with flexural branch: {speeds['three']:.3f} km/s")
print(f"same, cutoff wavelength 10 times longer: {speed_long_cut:.3f} km/s")
print(f"flexural share of heat capacity: {100*flexural_share:.1f} %")
print(f"one-branch speed / three-branch speed: {c2/speeds['three']:.2f}")
print("finished without a failed check")
```

Output:

```
temperature: 50 K
transverse phonon speed c (rough): 14.0 km/s
longitudinal phonon speed (rough): 21.0 km/s
flexural coefficient (rough): 0.60 nm^2/ps
lattice constant (rough): 0.246 nm
zone radius: 15.48 1/nm
normal time tau_N (assumed): 20 ps
resistive time tau_R (assumed): 2000 ps
wavelength: 10.0 um
second-sound speed c/sqrt(2): 9.899 km/s
speed from collision matrix: 9.899 km/s
same with phonon number conserved: 9.899 km/s
drift test, u/c: 0.010
drift test, c*P/E: 0.014999
drift test, stress Pi_xx/E: 0.500075
ripple at cqt=2: relaxing 0.1561, collinear 0.2239
ripple at cqt=4: relaxing -0.9508, collinear -0.3971
ripple at cqt=6: relaxing -0.4525, collinear 0.1506
energy density, one branch: 57.75 uJ/m^2
heat capacity, one branch: 3.465 uJ/(m^2 K)
temperature amplitude: 0.50 K
drift velocity amplitude: 0.1980 km/s
drift amplitude u/c: 0.0141
heat flux amplitude: 17.15 mW/m
c*q*tau: 0.1742
ideal frequency: 0.9899 GHz
frequency with collisions: 0.9912 GHz
phase speed with collisions: 9.912 km/s
resistive decay rate: 0.2500 1/ns
viscous decay rate, leading: 0.1915 1/ns
total decay rate, closed relation: 0.4406 1/ns
decay time: 2.270 ns
decay length: 22.50 um
amplitude left after one period: 0.641
wavelength where c*q*tau_N = 1: 1.76 um
longest propagating wavelength, viscosity neglected: 248.8 um
speed, bent transverse branch: 9.691 km/s
speed, transverse + longitudinal: 10.872 km/s
speed, with flexural branch: 1.196 km/s
same, cutoff wavelength 10 times longer: 1.068 km/s
flexural share of heat capacity: 88.7 %
one-branch speed / three-branch speed: 8.28
finished without a failed check
```
